Removing secular terms from the hyperpolarizability: static hydrogen worked out

**Question**

I want the second hyperpolarizability γ of a molecule from fourth-order perturbation theory, with coupling −μF(t) and the convention p = αF + γF³/6 for the induced dipole. My sum over states contains chains 0 → m → n → p → 0 with the middle denominator E_n − E_0 − ħ(ω₁+ω₂). If n is the ground state and ω₂ = −ω₁, this denominator is zero. In a static field it is always zero.

If I drop n = 0 from the sum, static hydrogen gives 1623.375 atomic units, but I cannot justify the deletion. I know that Orr and Ward removed these "secular" terms. What is the correct removal, and what is γ for hydrogen?

**Answer**

Dropping the state n = 0 removes terms that diverge one by one but have a finite sum, and that sum belongs to γ. It appears once the growing phase of the ground state is separated from the change of its shape. Orr and Ward did this with the method of averages. I factor out the phase directly, which leads to their formula.

**Assumptions**

The ground state |0⟩ is non-degenerate, the wavefunctions are real, and μ₀₀ = ⟨0|μ|0⟩ = 0. Here μ is the dipole component along the field. The field is classical and is switched on slowly:

F(t) = Σ_j F_j exp(−iω_j t), V = −μF(t).

The sum includes negative frequencies, so F(t) is real. Damping is left out, and all frequencies and their sums stay away from resonance. Define

K = H₀ − E₀, Q = 1 − |0⟩⟨0|,
R(ω) = Q(K − ħω)⁻¹, A(ω) = ⟨0|μR(ω)μ|0⟩.

**1. Where the secular term lives**

Write

ψ = exp(−iE₀t/ħ − iφ(t)) χ(t), ⟨0|χ⟩ = 1.

The Schrödinger equation becomes (iħ∂_t − K)χ = (V − ħφ′)χ. Projecting on ⟨0| makes the left side vanish, because ⟨0|χ⟩ is constant and ⟨0|K = 0. Therefore

ħφ′ = Δ, Δ = ⟨0|V|χ⟩,
(iħ∂_t − K)χ = (V − Δ)χ.

To first order, V|0⟩ = −Fμ|0⟩ and Δ₁ = 0. On exp(−iωt) the operator iħ∂_t − K is −(K − ħω), so

χ₁ = Σ_j F_j exp(−iω_j t) R(ω_j)μ|0⟩,
Δ₂ = −Σ_jk F_jF_k exp[−i(ω_j+ω_k)t] A(ω_k).

The naive ground-state amplitude is c₀ = exp(−iφ), so c₀⁽²⁾ = −iφ₂. Integrating Δ₂ gives

c₀⁽²⁾ = −Σ_jk F_jF_k A(ω_k) exp[−i(ω_j+ω_k)t] / [ħ(ω_j+ω_k)].

This is your bad denominator. When ω_j+ω_k = 0, the integral of a constant is proportional to t. For F cos ωt, F_± = F/2 and α(ω) = A(ω)+A(−ω), so the growing parts are

c₀⁽²⁾ → iα(ω)F²t/(4ħ),
c₀⁽⁴⁾ → −½[α(ω)F²t/(4ħ)]² + terms of lower power in t.

They are the expansion of a phase factor, not a loss of population. The phase cancels in the dipole. The imaginary part of φ merely keeps ψ normalized, so

p = ⟨χ|μ|χ⟩/⟨χ|χ⟩.

**2. The third-order dipole**

In second order the source is Vχ₁ − Δ₂|0⟩ = QVχ₁. In third order it is QVχ₂ − Δ₂χ₁. Hence, with ω_jkl = ω_j+ω_k+ω_l,

χ₂ = Σ_jk F_jF_k exp[−i(ω_j+ω_k)t] R(ω_j+ω_k)μR(ω_k)μ|0⟩,

χ₃ = Σ_jkl F_jF_kF_l exp(−iω_jkl t) { R(ω_jkl)μR(ω_k+ω_l)μR(ω_l)μ|0⟩ − A(ω_k)R(ω_jkl)R(ω_l)μ|0⟩ }.

Expanding the numerator and the norm in p gives

p₃ = 2Re⟨0|μ|χ₃⟩ + 2Re⟨χ₁|μ|χ₂⟩ − ⟨χ₁|χ₁⟩ 2Re⟨0|μ|χ₁⟩.

For three frequencies, γ is defined as the coefficient of F₁F₂F₃ exp[−i(ω₁+ω₂+ω₃)t] in p₃, with the three fields treated as distinct. This agrees with p₃ = γF³/6, because the product F₁F₂F₃ occurs six times in F³. Take this part of p₃ and set ω₀ = −(ω₁+ω₂+ω₃). In a bra, the component F_j exp(−iω_j t) comes with R(−ω_j), because F(t) is real. The measured dipole can stand in any of four places in the chain, and the three fields can be ordered in six ways. The connected part is therefore a sum over the 24 orders (a,b,c,d) of (0,1,2,3):

C = Σ ⟨0|μR(−ω_a)μR(ω_c+ω_d)μR(ω_d)μ|0⟩.

For the subtractions define

B(x,y) = ⟨0|μR(x)R(−y)μ|0⟩ = [A(x) − A(−y)]/[ħ(x+y)].

The second form is the partial-fraction identity. The terms from χ₃, its conjugate and the norm add to

D = Σ_jkl { A(ω_k)B(ω_l,ω₀) + A(−ω_k)B(ω₀,ω_l) + B(ω_k,ω_j)[A(ω_l)+A(−ω_l)] },

where jkl now runs over the six orders of 1,2,3.

Collect the terms in which 0 is paired with 3 and 1 with 2. Let s = ω₁+ω₂ = −(ω₀+ω₃), P_ij = A(ω_i)+A(ω_j) and M_ij = A(−ω_i)+A(−ω_j). Then ħs times their sum is

−[A(ω₃)−A(−ω₀)]P₁₂ − [A(ω₀)−A(−ω₃)]M₁₂ + (P₁₂−M₁₂)[A(ω₃)+A(−ω₃)]
= P₁₂M₀₃ − M₁₂P₀₃.

Now consider the simpler sum Σ A(−ω_a)B(ω_c,ω_b) over all 24 orders. For the same pairing, ħs times its terms is

M₀₃(P₁₂−M₁₂) − M₁₂(P₀₃−M₀₃) = P₁₂M₀₃ − M₁₂P₀₃.

The two sums therefore agree for s ≠ 0, and by continuity also at s = 0, where every B stays finite. The other two pairings follow by relabelling. The result is

γ = C − D, D = Σ ⟨0|μR(−ω_a)μ|0⟩⟨0|μR(−ω_b)R(ω_c)μ|0⟩.

No denominator here vanishes when two field frequencies cancel.

**3. What happened to the divergent chains**

A naive chain through |0⟩ equals −A(−ω_a)A(ω_d)/[ħ(ω_c+ω_d)]. For the pairing above, the chains add to

−M₀₃P₁₂/(ħs) + M₁₂P₀₃/(ħs) = −(P₁₂M₀₃−M₁₂P₀₃)/(ħs).

This is the corresponding part of −D. Each chain diverges as s → 0, but their sum does not. Deleting them all deletes D.

Hydrogen shows the cancellation at frequencies w, −w+d, w with w = 0.05 E_h/ħ. At d = 10⁻⁶ E_h/ħ the largest single chain is about 6.5×10⁶ atomic units in magnitude, while the sum of all 24 is −305.63. The regular expression −D at d = 0 has the same value.

As a separate test, a driven five-level model was solved through its Floquet states, without expanding in the field, and the cubic response was then extracted. For three different frequencies this gave γ = 48.113 in model units, and the formula gives the same to that precision.

**4. The static limit**

At zero frequency all 24 orders are equal:

γ = 24(X − aS),
a = ⟨0|μRμ|0⟩, S = ⟨0|μR²μ|0⟩, X = ⟨0|μRμRμRμ|0⟩.

The fourth-order energy gives the same result. For a static field Δ is the level shift, so E₄ = −F⟨0|μ|χ₃⟩ = −(X−aS)F⁴. Since p = −dE/dF, the energy is E₀ − αF²/2 − γF⁴/24, which again gives γ = 24(X−aS).

**5. Hydrogen: solve equations instead of summing states**

Use atomic units, a fixed nucleus and the non-relativistic Hamiltonian. The dipole is −z, but z occurs an even number of times, so its sign drops out. A sum over bound states alone would miss the continuum. Solving Kχ₁ = zψ₀ and Kχ₂ = zχ₁ − aψ₀ includes it.

For χ = f(r)P_l(cos θ)ψ₀ with ψ₀ ∝ exp(−r), K acts on f as

−f″/2 − f′/r + f′ + l(l+1)f/(2r²).

It therefore turns rⁿ into

n rⁿ⁻¹ − ½[n(n+1) − l(l+1)] rⁿ⁻².

For l = 1 the source is r. Since r² → 2r − 2 and r → 1,

f₁ = r + r²/2.

The moments needed are ⟨rⁿ⟩ = (n+2)!/2ⁿ⁺¹. For n = 2 to 7 they are 3, 15/2, 45/2, 315/4, 315 and 2835/2. With the angular average ⟨cos²θ⟩ = 1/3,

a = ⅓⟨r² + r³/2⟩ = ⅓(3 + 15/4) = 9/4,
S = ⅓⟨r² + r³ + r⁴/4⟩ = ⅓(3 + 15/2 + 45/8) = 43/8.

For χ₂, use cos²θ = 1/3 + (2/3)P₂. The source splits into

l = 0: r²/3 + r³/6 − 9/4,
l = 2: 2r²/3 + r³/3.

Try c₂r² + c₃r³ + c₄r⁴ and match powers, starting from the highest.

For l = 0: 4c₄ = 1/6; 3c₃ − 10c₄ = 1/3; 2c₂ − 6c₃ = 0. Thus c₄ = 1/24, c₃ = 1/4, c₂ = 3/4. The constant −3c₂ = −9/4 matches the source. An added constant in f₀ is a multiple of ψ₀, and ⟨0|χ₂⟩ = 0 fixes it as −(9/4 + 15/8 + 15/16) = −81/16.

For l = 2: 4c₄ = 1/3; 3c₃ − 7c₄ = 2/3; 2c₂ − 3c₃ = 0. Thus c₄ = 1/12, c₃ = 5/12, c₂ = 5/8. Together,

f₀ = −81/16 + 3r²/4 + r³/4 + r⁴/24,
f₂ = 5r²/8 + 5r³/12 + r⁴/12.

These normalizable solutions are unique, because ψ₀ is the only bound state with K = 0 and its admixture is fixed.

Since X = ⟨χ₁|z|χ₂⟩ and the angular average of P₂² is 1/5,

X = ⅓⟨r f₁f₀⟩ + (2/15)⟨r f₁f₂⟩.

The two products are

r f₁f₀ = −81r²/16 − 81r³/32 + 3r⁴/4 + 5r⁵/8 + r⁶/6 + r⁷/48,
r f₁f₂ = 5r⁴/8 + 35r⁵/48 + 7r⁶/24 + r⁷/24.

Inserting the moments,

⟨r f₁f₀⟩ = −243/16 − 1215/64 + 135/8 + 1575/32 + 105/2 + 945/32 = 7293/64,
⟨r f₁f₂⟩ = 225/16 + 3675/64 + 735/8 + 945/16 = 14235/64.

Hence X = 2431/64 + 949/32 = 4329/64, and

γ = 24(4329/64) − 24(9/4)(43/8)
= 1623.375 − 290.250
= 1333.125 = 10665/8 atomic units.

Your number is the connected part alone, about 22% above the correct γ. As a check that uses no perturbation formula, energies in a 60-function basis at several static fields, fitted in powers of F², give γ = 1333.13.

**6. Size in SI units, and limits**

The atomic unit of γ is e⁴a₀⁴/E_h³ = 6.23538×10⁻⁶⁵ C⁴ m⁴ J⁻³, so

γ = 1333.125 × 6.23538×10⁻⁶⁵ = 8.3125×10⁻⁶² C⁴ m⁴ J⁻³.

With α = 2a = 9/2 atomic units = 7.4195×10⁻⁴¹ C² m² J⁻¹, a static field of 10⁹ V/m induces

αF = 7.42×10⁻³² C m,
γF³/6 = (8.3125×10⁻⁶²)(10²⁷)/6 = 1.39×10⁻³⁵ C m.

The cubic part is 1.9×10⁻⁴ of the linear part. Their ratio, γF²/(6α), grows as F², so the truncated expansion is a weak-field result. In a static field the electron can also tunnel out, because its potential energy falls without bound on one side. The expansion describes the polarized atom, not that decay.

The general formula also fails when a single frequency, or a sum of two or three, approaches an excitation frequency. Damping or a treatment of the resonant states is then needed. A degenerate ground state needs degenerate perturbation theory, and μ₀₀ ≠ 0 brings back the Δ₁ terms that were zero here. The numerical output below gives the remaining checks.

Computed values

```
FIVE-LEVEL MODEL (dimensionless, hbar = 1)
excitation energies: [1.03 1.39 1.83 2.41]
driving frequency w = 0.18
alpha(w) = 2.18322
growth rate of Im c0(2), integrated = 0.54578
growth rate alpha(w)/4, formula     = 0.54581
t^2 coefficient of Re c0(4), integrated = -0.14896
t^2 coefficient -(alpha(w)/4)^2/2       = -0.14895
gamma(w,w,-w): formula 49.1673, Floquet 49.1673
gamma(w,w,w): formula 60.6687, Floquet 60.6687
gamma(w/9,w/3,w): formula 48.1131, Floquet 48.1132
HYDROGEN, EXACT (atomic units)
a = <0|z R z|0> = 9/4
alpha = 2a = 9/2
S = <0|z R R z|0> = 43/8
X, s part = 2431/64 ; d part = 949/32 ; total = 4329/64
fourth-order energy coefficient = -3555/64
connected part 24 X     = 1623.375
subtracted part 24 a S  = 290.250
gamma = 10665/8 = 1333.125
HYDROGEN, NUMERICAL CHECKS (atomic units)
basis functions: 60, largest l: 4
gamma, sum over basis states = 1333.125000
gamma, finite-field energies = 1333.128
alpha, finite-field energies = 4.500000
chains through |0> for frequencies w, -w+d, w with w = 0.05
d = 1e-03: largest chain 6.5552e+03, sum of 24 -305.6358
d = 1e-06: largest chain 6.5372e+06, sum of 24 -305.6325
minus the regular subtraction at d = 0: -305.6325
HYDROGEN, SI
atomic unit of gamma = 6.23538e-65 C^4 m^4 J^-3
alpha = 7.41950e-41 C^2 m^2 J^-1
gamma = 8.31254e-62 C^4 m^4 J^-3
static field = 1.0e+09 V/m
linear dipole alpha F    = 7.4195e-32 C m
cubic dipole gamma F^3/6 = 1.3854e-35 C m
cubic/linear ratio = 1.8673e-04
```
